# Normal strain of a coherent (001) film under hydrostatic pressure: a program that tests the result

```python
"""Normal strain of a coherent cubic (001) film on a thick cubic substrate.

Result under test, for a pressure increase P:
    e_par = -P/(C11s + 2 C12s)
    e_zz  = -(P/C11) [1 - 2 C12/(C11s + 2 C12s)]
C11, C12: film stiffnesses; C11s, C12s: substrate stiffnesses (GPa).
Strains are relative to the coherent film at ambient pressure; tension is
positive. misfit = (a_substrate - a_film)/a_film. B is a bulk modulus.
Independent roads: full elastic tensor, finite-strain enthalpy, and the
enthalpy of a plate that is free to stretch and bend.
"""
import numpy as np
from scipy.optimize import brentq


def linear_strain(film, sub, P):
    return -(P / film[0]) * (1 - 2 * film[1] / (sub[0] + 2 * sub[1]))


def three_B(c):
    return c[0] + 2 * c[1]


def biaxial(c):
    return c[0] + c[1] - 2 * c[1]**2 / c[0]


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# ---- full elastic tensor ----
def tensor(c, c44, axes=np.eye(3)):
    d = np.eye(3)
    C = c[1] * np.einsum('ij,kl->ijkl', d, d)
    C += c44 * (np.einsum('ik,jl->ijkl', d, d)
                + np.einsum('il,jk->ijkl', d, d))
    for n in range(3):
        C[n, n, n, n] += c[0] - c[1] - 2 * c44
    return np.einsum('ia,jb,kc,ld,abcd->ijkl', axes, axes, axes, axes, C)


def clamped_film(C, e_par, P):
    """Strain and stress with given in-plane strain and traction -P on z."""
    plane = np.diag([e_par, e_par, 0.0])
    load = np.array([0.0, 0.0, -P])
    load -= np.einsum('ikl,kl->i', C[:, 2], plane)
    v = np.linalg.solve(C[:, 2, :, 2], load)
    n = np.array([0.0, 0.0, 1.0])
    strain = plane + 0.5 * (np.outer(v, n) + np.outer(n, v))
    return strain, np.einsum('ijkl,kl->ij', C, strain)


# ---- finite strain: energy in logarithmic stretches ----
def enthalpy(lx, ly, lz, c, P, Bp):
    """Energy plus P times volume, per reference volume; Bp is dB/dP."""
    L = lx + ly + lz
    W = 0.5 * c[0] * (lx**2 + ly**2 + lz**2)
    W = W + c[1] * (lx * ly + ly * lz + lz * lx)
    W = W - three_B(c) / 3 * (Bp - 2) / 6 * L**3
    return W + P * np.exp(L)


def root(f, a, b):
    return brentq(f, a, b, xtol=1e-15, rtol=1e-14)


STEP = 1e-30  # complex-step differentiation has no cancellation error


def free_log(c, P, Bp):
    def slope(x):
        z = x + 1j * STEP
        return enthalpy(z, z, z, c, P, Bp).imag / STEP
    return root(slope, -0.1, 0.1)


def film_log(film, sub, P, misfit, Bp):
    lp = np.log(1 + misfit) + free_log(sub, P, Bp)

    def slope(x):
        return enthalpy(lp, lp, x + 1j * STEP, film, P, Bp).imag / STEP
    return root(slope, -0.1, 0.1)


def finite_strain(film, sub, P, misfit, Bp):
    return np.expm1(film_log(film, sub, P, misfit, Bp)
                    - film_log(film, sub, 0.0, misfit, Bp))


def zero_mismatch_pressure(film, sub, misfit, Bp):
    def gap(P):
        return (np.log(1 + misfit) + free_log(sub, P, Bp)
                - free_log(film, P, Bp))
    return root(gap, 0.0, 6.0)


# ---- plate of substrate and film, free to stretch and bend ----
def plate_film_strain(film, sub, P, t):
    """Mean normal film strain; substrate thickness 1, film thickness t."""
    x, w = np.polynomial.legendre.leggauss(3)
    points = [(0.5 * (1 + a), 0.5 * b, sub) for a, b in zip(x, w)]
    points += [(1 + 0.5 * t * (1 + a), 0.5 * t * b, film)
               for a, b in zip(x, w)]
    size = 2 + len(points)
    H, g = np.zeros((size, size)), np.zeros(size)
    for i, (z, weight, c) in enumerate(points):
        e, n = np.zeros(size), np.zeros(size)
        e[0], e[1], n[2 + i] = 1.0, z, 1.0
        H += weight * (2 * (c[0] + c[1]) * np.outer(e, e)
                       + 2 * c[1] * (np.outer(e, n) + np.outer(n, e))
                       + c[0] * np.outer(n, n))
        g += weight * P * (2 * e + n)
    u = np.linalg.solve(H, -g)
    return np.dot(w, u[5:8]) / 2


# ---- example inputs: rough typical values, ZnSe on GaAs regime ----
film, film44 = (86.0, 51.0), 40.0
sub, sub44 = (119.0, 54.0), 59.0
P, Bp = 1.0, 4.5
a_film, a_sub = 0.5668, 0.5653
h_film, h_sub = 40.0, 4.0e5
alpha_f, alpha_s, drift = 7e-6, 6e-6, 10.0
gruneisen, T = 0.8, 300.0

misfit = (a_sub - a_film) / a_film
e_par = -P / three_B(sub)
e_zz = linear_strain(film, sub, P)
e_free = -P / three_B(film)
e_rigid = -P / film[0]
excess = biaxial(film) * (e_par - e_free)

# Substrate strain from the full tensor under isotropic stress
Cs = tensor(sub, sub44).reshape(9, 9)
e_sub = np.linalg.lstsq(Cs, -P * np.eye(3).ravel(), rcond=None)[0]
assert np.allclose(e_sub.reshape(3, 3), e_par * np.eye(3), atol=1e-13)

# Film strain and stress, for two azimuths of the (001) film
for angle in (0.0, 0.3):
    ca, sa = np.cos(angle), np.sin(angle)
    axes = np.array([[ca, sa, 0], [-sa, ca, 0], [0, 0, 1]])
    strain, stress = clamped_film(tensor(film, film44, axes), e_par, P)
    assert close(strain[2, 2], e_zz, 1e-11)
    assert abs(strain[0, 2]) + abs(strain[1, 2]) < 1e-14
    assert close(stress[0, 0], -P + excess, 1e-11)
    assert close(stress[1, 1], -P + excess, 1e-11)
split = e_free - 2 * film[1] / film[0] * (e_par - e_free)
assert close(split, strain[2, 2], 1e-11)

# The (001) formula must fail for a (111) film
axes111 = np.array([[1, -1, 0], [1, 1, -2], [1, 1, 1]], dtype=float)
axes111 /= np.linalg.norm(axes111, axis=1)[:, None]
e_111 = clamped_film(tensor(film, film44, axes111), e_par, P)[0][2, 2]
assert abs(e_111 / e_zz - 1) > 0.05

# Ambient normal strain caused by misfit
e_zz0 = -2 * film[1] / film[0] * misfit
C_film = tensor(film, film44)
assert close(clamped_film(C_film, misfit, 0.0)[0][2, 2], e_zz0, 1e-11)

# Finite-strain model has the intended pressure derivative of B
dp = 0.1
L = [3 * free_log(sub, p, Bp) for p in (-dp, 0.0, dp)]
Bp_found = (L[0] - 2 * L[1] + L[2]) / dp**2 * (three_B(sub) / 3)**2
assert abs(Bp_found - Bp) < 0.01

# Main formula as the small-pressure limit of the finite-strain model
small = 1e-4
assert close(finite_strain(film, sub, small, 0.0, Bp),
             linear_strain(film, sub, small), 1e-4)
err = [finite_strain(film, sub, p, 0.0, Bp)
       / linear_strain(film, sub, p) - 1 for p in (0.1, 0.05)]
assert abs(err[0] / err[1] - 2) < 0.03

# Limits: rigid substrate, equal compressibility, sign reversal
rigid = finite_strain(film, (2e7, 1e7), small, 0.0, Bp)
assert close(rigid, -small / film[0], 1e-4)
equal_film = (107.0, 60.0)
equal = finite_strain(equal_film, sub, small, 0.0, Bp)
assert close(equal, -small / three_B(equal_film), 1e-4)
s_equal = clamped_film(tensor(equal_film, 40.0), e_par, P)[1]
assert np.allclose(s_equal, -P * np.eye(3), atol=1e-12)
stiff_film, soft_sub = (500.0, 150.0), (90.0, 50.0)
reverse = finite_strain(stiff_film, soft_sub, small, 0.0, Bp)
assert reverse > 0
assert close(reverse, linear_strain(stiff_film, soft_sub, small), 1e-3)

# Misfit changes the pressure strain only in proportion to misfit
p = 1e-3
base = finite_strain(film, sub, p, 0.0, Bp)
shift = [finite_strain(film, sub, p, m, Bp) - base
         for m in (misfit, misfit / 2)]
assert abs(shift[0] / shift[1] - 2) < 0.05
assert abs(shift[0] / base) < 0.03

# Pressure at which the mismatch vanishes
rate = 1 / three_B(film) - 1 / three_B(sub)
P_zero = -misfit / rate
assert close(zero_mismatch_pressure(film, sub, -1e-6, Bp),
             1e-6 / rate, 1e-3)
P_zero_finite = zero_mismatch_pressure(film, sub, misfit, Bp)

# Thick-substrate limit and its first correction
t = h_film / h_sub
d_par = -4 * excess * t / biaxial(sub)
d_plate = -2 * film[1] / film[0] * d_par
plate = plate_film_strain(film, sub, P, t)
assert close(plate, e_zz, 1e-3)
assert close(plate - e_zz, d_plate, 5e-3)

# Sizes of neglected effects
e_fin0 = finite_strain(film, sub, P, 0.0, Bp)
e_fin = finite_strain(film, sub, P, misfit, Bp)
thermal = alpha_f * drift + clamped_film(
    C_film, (alpha_s - alpha_f) * drift, 0.0)[0][2, 2]
thermal_formula = drift * (alpha_f + 2 * film[1] / film[0]
                           * (alpha_f - alpha_s))
assert close(thermal, thermal_formula, 1e-10)


def isothermal(c, alpha):
    x = 3 * alpha * gruneisen * T
    drop = three_B(c) / 3 * x / (1 + x)
    return c[0] - drop, c[1] - drop


e_iso = linear_strain(isothermal(film, alpha_f),
                      isothermal(sub, alpha_s), P)
e_lost = (1 + e_free) / (1 + e_zz0) - 1
c0 = a_film * (1 + e_zz0)
mismatch_P = misfit + P * rate


def show(label, value, unit='', fmt='.4f'):
    print(f'{label}: {value:{fmt}} {unit}'.rstrip())


print('Inputs (rough typical values, ZnSe on GaAs regime)')
print(f'film C11, C12, C44: {film[0]:.0f}, {film[1]:.0f}, {film44:.0f} GPa')
print(f'substrate C11, C12, C44: {sub[0]:.0f}, {sub[1]:.0f}, {sub44:.0f} GPa')
show('pressure increase', P, 'GPa', '.1f')
print(f'free lattice parameters, film and substrate: {a_film}, {a_sub} nm')
show('film thickness', h_film, 'nm', '.0f')
show('substrate thickness', h_sub, 'nm', '.0f')
show('pressure derivative of B, both materials', Bp, '', '.1f')
print(f'thermal expansion, film and substrate: {alpha_f}, {alpha_s} 1/K')
print(f'Grueneisen parameter {gruneisen}, temperature {T:.0f} K')
print('Linear results')
show('3B of film', three_B(film), 'GPa', '.0f')
show('3B of substrate', three_B(sub), 'GPa', '.0f')
show('in-plane pressure strain', 100 * e_par, '%')
show('normal pressure strain', 100 * e_zz, '%')
show('bracket 1 - 2 C12/(3B substrate)', e_zz / e_rigid)
show('normal strain of a free film', 100 * e_free, '%')
show('normal strain on a rigid substrate', 100 * e_rigid, '%')
show('volume strain of coherent film', 100 * (2 * e_par + e_zz), '%')
show('volume strain of free film', 300 * e_free, '%')
show('film thickness change', h_film * e_zz, 'nm')
show('biaxial modulus M of film', biaxial(film), 'GPa', '.2f')
show('biaxial modulus M of substrate', biaxial(sub), 'GPa', '.2f')
show('in-plane film stress caused by pressure', -P + excess, 'GPa')
show('excess over hydrostatic stress', excess, 'GPa')
show('same normal strain for a (111) film', 100 * e_111, '%')
print('Misfit')
show('misfit at ambient pressure', 100 * misfit, '%')
show('ambient normal strain from misfit', 100 * e_zz0, '%')
show('ambient in-plane misfit stress', biaxial(film) * misfit, 'GPa')
show('mismatch under pressure', 100 * mismatch_P, '%')
show('normal lattice parameter, ambient', c0, 'nm', '.5f')
show('normal lattice parameter, under pressure', c0 * (1 + e_zz), 'nm', '.5f')
show('zero-mismatch pressure, linear', P_zero, 'GPa', '.2f')
show('zero-mismatch pressure, finite strain', P_zero_finite, 'GPa', '.2f')
print('Sign reversal: film C11, C12 = 500, 150; substrate 90, 50 GPa')
show('normal strain at 1 GPa, linear',
     100 * linear_strain(stiff_film, soft_sub, 1.0), '%')
print('Neglected effects')
show('finite-strain normal strain, no misfit', 100 * e_fin0, '%')
show('finite-strain normal strain, with misfit', 100 * e_fin, '%')
show('relative change, no misfit', 100 * (e_fin0 / e_zz - 1), '%', '.2f')
show('relative change, with misfit', 100 * (e_fin / e_zz - 1), '%', '.2f')
show('in-plane strain shift, finite substrate', d_par, '', '.2e')
show('normal strain shift, finite substrate', d_plate, '', '.2e')
show(f'normal strain from {drift:.0f} K warming', thermal, '', '.2e')
show('relative change, isothermal constants', 100 * (e_iso / e_zz - 1),
     '%', '.2f')
show('normal strain if coherence is fully lost', 100 * e_lost, '%')
print('done: every assertion held')
```

It prints:

```
Inputs (rough typical values, ZnSe on GaAs regime)
film C11, C12, C44: 86, 51, 40 GPa
substrate C11, C12, C44: 119, 54, 59 GPa
pressure increase: 1.0 GPa
free lattice parameters, film and substrate: 0.5668, 0.5653 nm
film thickness: 40 nm
substrate thickness: 400000 nm
pressure derivative of B, both materials: 4.5
thermal expansion, film and substrate: 7e-06, 6e-06 1/K
Grueneisen parameter 0.8, temperature 300 K
Linear results
3B of film: 188 GPa
3B of substrate: 227 GPa
in-plane pressure strain: -0.4405 %
normal pressure strain: -0.6403 %
bracket 1 - 2 C12/(3B substrate): 0.5507
normal strain of a free film: -0.5319 %
normal strain on a rigid substrate: -1.1628 %
volume strain of coherent film: -1.5214 %
volume strain of free film: -1.5957 %
film thickness change: -0.2561 nm
biaxial modulus M of film: 76.51 GPa
biaxial modulus M of substrate: 123.99 GPa
in-plane film stress caused by pressure: -0.9301 GPa
excess over hydrostatic stress: 0.0699 GPa
same normal strain for a (111) film: -0.5886 %
Misfit
misfit at ambient pressure: -0.2646 %
ambient normal strain from misfit: 0.3139 %
ambient in-plane misfit stress: -0.2025 GPa
mismatch under pressure: -0.1733 %
normal lattice parameter, ambient: 0.56858 nm
normal lattice parameter, under pressure: 0.56494 nm
zero-mismatch pressure, linear: 2.90 GPa
zero-mismatch pressure, finite strain: 3.54 GPa
Sign reversal: film C11, C12 = 500, 150; substrate 90, 50 GPa
normal strain at 1 GPa, linear: 0.1158 %
Neglected effects
finite-strain normal strain, no misfit: -0.6164 %
finite-strain normal strain, with misfit: -0.6085 %
relative change, no misfit: -3.73 %
relative change, with misfit: -4.96 %
in-plane strain shift, finite substrate: -2.26e-07
normal strain shift, finite substrate: 2.68e-07
normal strain from 10 K warming: 8.19e-05
relative change, isothermal constants: 0.52 %
normal strain if coherence is fully lost: -0.8431 %
done: every assertion held
```
